**Contact response of hydrogen 1s: finite coupling, divergent self-term**

For a unit delta perturbation at the nucleus, the first-order function is $f\psi_0$ with $f=[-1/r+2\ln 2r+2r+2\gamma-5]/(2\pi)$ in atomic units, where $\psi_0$ is the 1s function and $\gamma$ is Euler's constant. The coupling to a point at distance $R$ is $X(R)=f(R)\psi_0(R)^2$. The program asserts the differential equation symbolically, and the orthogonality and the delta source by quadrature. It compares the formula for a source spread over a shell of radius $a$ with a finite-difference solution, and the coupling at 2 bohr with sums over states in Gaussian bases. An explicit two-electron calculation tests the spin factor in $hJ=c_Ac_BX(R)$, where $c_A$ and $c_B$ are the contact strengths, and a separate SI evaluation tests the proton's contact strength. The output shows the coupling at 2 bohr settling near $2.252\times10^{-3}$ a.u., which gives $J=6.84$ Hz for two proton moments in this model. The self-term grows without settling, approaching $-1/(2\pi^2a)$ for small shells and rising about fourfold when the largest Gaussian exponent rises 16-fold.

## Program and output

```python
"""
Result under test (atomic units): for hydrogen 1s, psi0 = exp(-r)/sqrt(pi),
perturbed by a unit delta function at the nucleus, the first-order function is
psi1 = f psi0 with
   f(r) = [-1/r + 2 ln(2r) + 2r + 2 gamma - 5] / (2 pi).
Coupling of the origin to a point at distance R: X(R) = f(R) psi0(R)^2, finite.
The self-term (R -> 0) diverges. A delta spread over a shell of radius a gives
   X(a,R) = rho(a) rho(R) [pi f(R) + W(a)],  a <= R,  rho = psi0^2.
For two non-interacting 1s electrons, h J = c_A c_B X(R), where c_N is the
strength of the contact operator c_N I_N . sum_i s_i delta(r_i - N).
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq

gamma_e = float(np.euler_gamma)


def f(r):
    return (-1/r + 2*math.log(2*r) + 2*r + 2*gamma_e - 5) / (2*math.pi)


def rho(r):
    return math.exp(-2*r) / math.pi


def coupling(r):
    return f(r) * rho(r)


def W(a):
    """Series of -integral_0^a (exp(2t)-1-2t-2t^2)/(2t^2) dt."""
    return -sum(2.0**(k-1) * a**(k-1) / (math.factorial(k)*(k-1))
                for k in range(3, 45))


def shell_coupling(a, R):
    return rho(a) * rho(R) * (math.pi*f(R) + W(a))


# --- differential equation away from the nucleus, symbolically
r = sp.symbols('r', positive=True)
psi0_s = sp.exp(-r) / sp.sqrt(sp.pi)
f_s = (-1/r + 2*sp.log(2*r) + 2*r + 2*sp.EulerGamma - 5) / (2*sp.pi)
psi1_s = f_s * psi0_s
lhs = (-(sp.diff(psi1_s, r, 2) + 2*sp.diff(psi1_s, r)/r)/2
       - psi1_s/r + psi1_s/2)
assert sp.simplify((lhs - psi0_s/sp.pi) * sp.exp(r)) == 0


# --- orthogonality, and the delta source in weak form with a smooth function
def radial_integral(g):
    return (quad(g, 0, 1, epsabs=1e-12, limit=200)[0]
            + quad(g, 1, 40, epsabs=1e-12, limit=200)[0])


mean_f = radial_integral(lambda x: 4*math.pi*x*x*rho(x)*f(x))
assert abs(mean_f) < 1e-8
b = 0.7


def weak_integrand(x):
    phi = math.exp(-b*x*x)
    h_phi = -0.5*(4*b*b*x*x - 6*b)*phi - phi/x + 0.5*phi
    return 4*math.pi*x*x * f(x)*math.sqrt(rho(x)) * h_phi


weak_left = radial_integral(weak_integrand)
overlap = radial_integral(
    lambda x: 4*math.pi*x*x*math.sqrt(rho(x))*math.exp(-b*x*x))
weak_right = overlap/math.pi - 1/math.sqrt(math.pi)
assert abs(weak_left - weak_right) < 1e-7

# --- finite-difference response to a delta spread over a spherical shell
step = 0.002
grid = step * np.arange(1, 15000)
diagonal = 1/step**2 - 1/grid
off = -0.5/step**2


def solve_shifted(energy, rhs):
    bands = np.full((3, grid.size), off)
    bands[1] = diagonal - energy
    return solve_banded((1, 1), bands, rhs)


u0 = grid*np.exp(-grid)
u0 /= np.linalg.norm(u0)
for _ in range(8):
    u0 = solve_shifted(-0.501, u0)
    u0 /= np.linalg.norm(u0)
h_u0 = diagonal*u0
h_u0[1:] += off*u0[:-1]
h_u0[:-1] += off*u0[1:]
E_grid = float(u0 @ h_u0)
assert abs(E_grid + 0.5) < 1e-5


def grid_response(a, R):
    ia, iR = round(a/step) - 1, round(R/step) - 1
    source = np.zeros_like(u0)
    source[ia] = -u0[ia]/(4*math.pi*a*a*step)
    source -= u0*(u0 @ source)
    u1 = solve_shifted(E_grid - 1e-5, source)
    u1 -= u0*(u0 @ u1)
    return (u0[ia]*u1[ia]/(4*math.pi*a*a*step),
            u0[iR]*u1[iR]/(4*math.pi*R*R*step))


R_example = 2.0
shell_rows = []
for a in (0.2, 0.1, 0.05):
    self_grid, cross_grid = grid_response(a, R_example)
    self_formula = shell_coupling(a, a)
    cross_formula = shell_coupling(a, R_example)
    assert abs(self_grid/self_formula - 1) < 3e-3
    assert abs(cross_grid/cross_formula - 1) < 3e-3
    shell_rows.append((a, self_grid, self_formula, cross_grid, cross_formula))


# --- sums over states in even-tempered Gaussian bases
def gaussian_sums(count, R):
    """Diagonalize S against B = H + S, which stays stable for steep functions."""
    ex = 0.01 * 2.0**np.arange(count)
    p = ex[:, None] + ex[None, :]
    S = (math.pi/p)**1.5
    B = 3*np.outer(ex, ex)/p*S - 2*math.pi/p + S
    scale = 1/np.sqrt(np.diag(B))
    S = S*np.outer(scale, scale)
    B = B*np.outer(scale, scale)
    mu, vec = eigh(S, B)              # mu = 1/(E+1), ground state is last
    at_0 = scale @ vec
    at_R = (scale*np.exp(-ex*R*R)) @ vec
    weight = 1/(1 - mu[:-1]/mu[-1])
    g0, gR = at_0[-1]/math.sqrt(mu[-1]), at_R[-1]/math.sqrt(mu[-1])
    cross = -g0*gR*np.sum(at_0[:-1]*at_R[:-1]*weight)
    own = -g0*g0*np.sum(at_0[:-1]**2*weight)
    return ex[-1], 1/mu[-1] - 1, cross, own


basis_rows = [(n,) + gaussian_sums(n, R_example) for n in (12, 16, 20, 24, 28, 32)]
assert abs(basis_rows[-1][2] + 0.5) < 1e-5
assert abs(basis_rows[-1][3]/coupling(R_example) - 1) < 1e-2
growth = basis_rows[-1][4]/basis_rows[-2][4]
assert 3.5 < growth < 4.1            # exponent grows 16-fold, its root 4-fold

# --- spin factor: two electrons, explicit second-order sum, arbitrary operators
rng = np.random.default_rng(3)
levels = np.array([-0.5, 0.1, 0.7])
A = rng.normal(size=(3, 3))
A = A + A.T
Bop = rng.normal(size=(3, 3))
Bop = Bop + Bop.T
spins = [np.array([[0, 1], [1, 0]], complex)/2,
         np.array([[0, -1j], [1j, 0]])/2,
         np.array([[1, 0], [0, -1]], complex)/2]
one = np.eye(6)


def two_electron(op):
    return np.kron(op, one) + np.kron(one, op)


H2 = two_electron(np.kron(np.diag(levels), np.eye(2)))
singlet = np.zeros(36, complex)
singlet[0*6 + 1] = 1/math.sqrt(2)
singlet[1*6 + 0] = -1/math.sqrt(2)
resolvent = np.linalg.pinv(H2 - 2*levels[0]*np.eye(36), rcond=1e-10)
tensor = np.array([[-2*(singlet.conj() @ two_electron(np.kron(A, sk)) @ resolvent
                        @ two_electron(np.kron(Bop, sl)) @ singlet)
                    for sl in spins] for sk in spins])
orbital_sum = -sum(A[0, n]*Bop[n, 0]/(levels[n] - levels[0]) for n in (1, 2))
assert np.allclose(tensor, orbital_sum*np.eye(3), atol=1e-10)

# --- contact strength for a proton, in atomic units and separately in SI
pc = const.physical_constants
g_e = abs(pc['electron g factor'][0])
gamma_p = pc['proton g factor'][0]/(2*pc['proton-electron mass ratio'][0])
c_p = 4*math.pi/3*g_e*const.fine_structure**2*gamma_p
hartree_hz = pc['hartree-hertz relationship'][0]
contact_hz = c_p*rho(0.0)*hartree_hz
contact_si = (2*const.mu_0/3*g_e*pc['Bohr magneton'][0]
              * pc['proton gyromag. ratio'][0]*const.hbar
              / (math.pi*pc['Bohr radius'][0]**3)/const.h)
assert abs(contact_hz/contact_si - 1) < 1e-6


def J_hz(R):
    return c_p**2*coupling(R)*hartree_hz


R_zero = brentq(f, 0.5, 3.0)
assert J_hz(0.9*R_zero) < 0 < J_hz(1.1*R_zero)
tiny = 1e-4
assert abs(shell_coupling(tiny, tiny)*(-2*math.pi**2*tiny) - 1) < 0.01

# --- output
R = R_example
print(f"E1 = rho(0) = {rho(0.0):.6f} a.u.")
print(f"Mean of f over 1s density (quadrature) = {mean_f:.1e} a.u.")
print(f"Weak form, left side = {weak_left:.8f} a.u.")
print(f"Weak form, right side = {weak_right:.8f} a.u.")
print(f"Example distance R = {R:.1f} bohr")
print(f"Bracket term -1/R = {-1/R:.6f} a.u.")
print(f"Bracket term 2 ln(2R) = {2*math.log(2*R):.6f} a.u.")
print(f"Bracket term 2R = {2*R:.6f} a.u.")
print(f"Bracket constant 2 gamma - 5 = {2*gamma_e-5:.6f} a.u.")
print(f"Bracket total 2 pi f(R) = {2*math.pi*f(R):.6f} a.u.")
print(f"f(R) = {f(R):.6f} a.u.")
print(f"rho(R) = {rho(R):.6e} a.u.")
print(f"X(R) = {coupling(R):.6e} a.u.")
print(f"Proton gyromagnetic ratio = {gamma_p:.6e} a.u.")
print(f"Contact strength c_p = {c_p:.6e} a.u.")
print(f"Check: c_p rho(0)/h = {contact_hz/1e6:.2f} MHz")
print(f"J at R = {J_hz(R):.3f} Hz")
print(f"Sign change of J at R = {R_zero:.4f} bohr")
for x in (0.01, 0.1, 0.5, 1.0, 3.0, 4.0):
    print(f"R = {x:.2f} bohr: f = {f(x):.5f} a.u., "
          f"X = {coupling(x):.5e} a.u., J = {J_hz(x):.3f} Hz")
print("Delta on a shell of radius a; cross term taken with R = 2 bohr:")
for a, sg, sf, cg, cf in shell_rows:
    print(f"a = {a:.2f} bohr: self grid {sg:.5f}, formula {sf:.5f} a.u.; "
          f"cross grid {cg:.5e}, formula {cf:.5e} a.u.")
for a in (1e-2, 1e-3, 1e-4):
    own = shell_coupling(a, a)
    print(f"a = {a:.0e} bohr: self = {own:.4f} a.u., "
          f"ratio to -1/(2 pi^2 a) = {own*(-2*math.pi**2*a):.5f}")
print("Gaussian bases, exponents 0.01 * 2^k bohr^-2, R = 2 bohr:")
for n, top, energy, cross, own in basis_rows:
    print(f"{n} functions, top exponent {top:.3e} bohr^-2: E0 = {energy:.7f}, "
          f"cross = {cross:.5e}, self = {own:.4f} a.u.")
print(f"Self-term growth over last 16-fold exponent step = {growth:.4f}")
print(f"Spin test: largest deviation from isotropic law = "
      f"{np.max(np.abs(tensor-orbital_sum*np.eye(3))):.1e} a.u.")
print("success")
```

Printed output:

```
E1 = rho(0) = 0.318310 a.u.
Mean of f over 1s density (quadrature) = 5.2e-14 a.u.
Weak form, left side = -0.05045456 a.u.
Weak form, right side = -0.05045456 a.u.
Example distance R = 2.0 bohr
Bracket term -1/R = -0.500000 a.u.
Bracket term 2 ln(2R) = 2.772589 a.u.
Bracket term 2R = 4.000000 a.u.
Bracket constant 2 gamma - 5 = -3.845569 a.u.
Bracket total 2 pi f(R) = 2.427020 a.u.
f(R) = 0.386272 a.u.
rho(R) = 5.830049e-03 a.u.
X(R) = 2.251986e-03 a.u.
Proton gyromagnetic ratio = 1.521032e-03 a.u.
Contact strength c_p = 6.793460e-07 a.u.
Check: c_p rho(0)/h = 1422.81 MHz
J at R = 6.838 Hz
Sign change of J at R = 1.3253 bohr
R = 0.01 bohr: f = -17.76959 a.u., X = -5.54423e+00 a.u., J = -16835.602 Hz
R = 0.10 bohr: f = -2.68406 a.u., X = -6.99493e-01 a.u., J = -2124.078 Hz
R = 0.50 bohr: f = -0.77120 a.u., X = -9.03068e-02 a.u., J = -274.225 Hz
R = 1.00 bohr: f = -0.23225 a.u., X = -1.00050e-02 a.u., J = -30.381 Hz
R = 3.00 bohr: f = 0.86017 a.u., X = 6.78685e-04 a.u., J = 2.061 Hz
R = 4.00 bohr: f = 1.28332 a.u., X = 1.37034e-04 a.u., J = 0.416 Hz
Delta on a shell of radius a; cross term taken with R = 2 bohr:
a = 0.20 bohr: self grid -0.23461, formula -0.23461 a.u.; cross grid 1.49177e-03, formula 1.49179e-03 a.u.
a = 0.10 bohr: self grid -0.57293, formula -0.57293 a.u.; cross grid 1.83851e-03, formula 1.83853e-03 a.u.
a = 0.05 bohr: self grid -1.17599, formula -1.17598 a.u.; cross grid 2.03624e-03, formula 2.03626e-03 a.u.
a = 1e-02 bohr: self = -5.4345 a.u., ratio to -1/(2 pi^2 a) = 1.07272
a = 1e-03 bohr: self = -51.2795 a.u., ratio to -1/(2 pi^2 a) = 1.01222
a = 1e-04 bohr: self = -507.4607 a.u., ratio to -1/(2 pi^2 a) = 1.00169
Gaussian bases, exponents 0.01 * 2^k bohr^-2, R = 2 bohr:
12 functions, top exponent 2.048e+01 bohr^-2: E0 = -0.4998110, cross = 1.98584e-03, self = -0.7724 a.u.
16 functions, top exponent 3.277e+02 bohr^-2: E0 = -0.4999969, cross = 2.19094e-03, self = -2.8937 a.u.
20 functions, top exponent 5.243e+03 bohr^-2: E0 = -0.4999999, cross = 2.23842e-03, self = -10.7713 a.u.
24 functions, top exponent 8.389e+04 bohr^-2: E0 = -0.5000000, cross = 2.24929e-03, self = -41.7840 a.u.
28 functions, top exponent 1.342e+06 bohr^-2: E0 = -0.5000000, cross = 2.25159e-03, self = -165.3879 a.u.
32 functions, top exponent 2.147e+07 bohr^-2: E0 = -0.5000000, cross = 2.25198e-03, self = -659.3739 a.u.
Self-term growth over last 16-fold exponent step = 3.9868
Spin test: largest deviation from isotropic law = 7.9e-17 a.u.
success
```
